# Hot electrons, slow phonons: when exchange and decay times add in series: a program that tests the result

```python
"""
Result under test: hot electrons (temperature Te) cool through optical-phonon
modes (quantum E0) that decay into a bath (temperature TL). In steady state
each mode carries the energy current
    E0 * (Ne - NL) / (tau_ex + tau_d),
Ne, NL  : Bose occupations of E0 at Te and TL
tau_ex  : time in which the electrons alone equilibrate the mode (1/Gamma)
tau_d   : decay time of the phonon into the bath
n_v     : electrons per volume in one valley; the g-type intervalley phonons
          fed by each of silicon's six valleys are treated as a separate
          group. The groups in fact overlap: counting shared modes once
          lowers the all-mode power of the example by about 6 %
eps     : sum_i (hbar p_i)^2/(2 m_i), p = phonon wavevector offset
M       : number of representative modes per volume for one valley
Internal units are SI; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k1, gammaincc

kB, hbar, q, m0 = const.k, const.hbar, const.e, const.m_e
ps = 1e-12
eV_per_ps = q / ps

# Rough typical silicon parameters and chosen operating point
E0 = 0.062 * q
D = 1.1e9 * 100 * q             # J/m, from eV/cm
rho = 2330.0                    # kg/m^3
m_l, m_t = 0.92 * m0, 0.19 * m0
m_d = (m_l * m_t**2) ** (1 / 3)
n_total = 5e19 * 1e6
n_v = n_total / 6
Te, TL, tau_d = 1000.0, 300.0, 5 * ps

B = (2 * m_d) ** 1.5 / (4 * np.pi**2 * hbar**3)   # modes: B sqrt(eps) d eps


def coupling(field, quantum):
    return np.pi * field**2 * hbar / (rho * quantum)


C = coupling(D, E0)


def bose(T, quantum=E0):
    return 1 / np.expm1(quantum / (kB * T))


def legendre(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def mode_grid(T):
    """Offset energies and number of modes per volume at each node."""
    t, w = legendre(0, 14, 300)
    return kB * T * t**2, B * 2 * (kB * T) ** 1.5 * t**2 * w


def gamma_mode(eps, T, density):
    """Nondegenerate exchange rate of one mode."""
    kT = kB * T
    return (C * density / np.sqrt(4 * np.pi * eps * kT)
            * np.exp(-(E0 - eps) ** 2 / (4 * eps * kT))
            * -np.expm1(-E0 / kT))


def gamma_fermi(eps, T, eta):
    """Exchange rate of one mode for Fermi electrons, eta = mu/kT."""
    kT = kB * T
    states = 2 * (m_d * kT / (2 * np.pi * hbar**2)) ** 1.5
    e_par = (E0 - eps) ** 2 / (4 * eps * kT)
    logs = (np.log1p(np.exp(eta - e_par))
            - np.log1p(np.exp(eta - e_par - E0 / kT)))
    return C * states * logs / np.sqrt(4 * np.pi * eps * kT)


def representative(T, density):
    """Closed forms: exchange time and density of representative modes."""
    z = E0 / (2 * kB * T)
    rate = (C * density * np.exp(-2 * z) * np.sinh(z)
            / (np.sqrt(2) * E0 * k1(z)))
    total = (4 * B * C * density * E0 * np.sinh(z) * k1(z)
             / np.sqrt(4 * np.pi * kB * T))
    return 1 / rate, total / rate


def power_rep(T, density, decay, bath=TL):
    tau_ex, modes = representative(T, density)
    return modes / density * E0 * (bose(T) - bose(bath)) / (tau_ex + decay)


def power_full(T, density, decay, bath=TL):
    eps, w = mode_grid(T)
    g = gamma_mode(eps, T, density)
    return E0 * (bose(T) - bose(bath)) * np.sum(w * g / (1 + g * decay)) / density


def electron_side_loss(T, N, quantum, field, targets=1, alpha=0.0):
    """Energy loss per electron, averaged over electron energies."""
    kT = kB * T

    def dos(E):
        return np.sqrt(E * (1 + alpha * E)) * (1 + 2 * alpha * E)
    t, w = legendre(0, 7, 300)
    E = kT * t**2                       # initial energy for absorption
    weight = 2 * t * w * kT
    norm = np.sum(weight * dos(E) * np.exp(-E / kT))
    absorb = np.sum(weight * dos(E) * np.exp(-E / kT) * dos(E + quantum))
    # for emission E is the final energy, so the initial one is E + quantum
    emit = np.sum(weight * dos(E) * dos(E + quantum)
                  * np.exp(-(E + quantum) / kT))
    return (quantum * targets * coupling(field, quantum) * B
            * ((N + 1) * emit - N * absorb) / norm)


# ---- Fermi level of the example
def fermi_half(eta):
    t, w = legendre(0, 8, 200)
    return 4 / np.sqrt(np.pi) * np.sum(w * t**2 / (1 + np.exp(t**2 - eta)))


states_v = 2 * (m_d * kB * Te / (2 * np.pi * hbar**2)) ** 1.5
eta = brentq(lambda s: fermi_half(s) - n_v / states_v, -20, 10)

# ---- Test: one-mode rates from a direct sum over an anisotropic valley
p_vec = np.array([8e8, 5e8, 3e8])
masses = np.array([m_l, m_t, m_t])
eps_p = np.sum((hbar * p_vec) ** 2 / (2 * masses))
axes = [np.linspace(-1, 1, 90) * np.sqrt(2 * m * 20 * kB * Te) / hbar - p / 2
        for m, p in zip(masses, p_vec)]
cell = np.prod([a[1] - a[0] for a in axes])
kx, ky, kz = np.meshgrid(*axes, indexing="ij", sparse=True)


def band(x, y, z):
    return hbar**2 / 2 * (x**2 / m_l + (y**2 + z**2) / m_t)


E_i = band(kx, ky, kz)
E_f = band(kx + p_vec[0], ky + p_vec[1], kz + p_vec[2])


def direct_rates(occ_i, occ_f, block):
    """Absorption and emission; broadened delta extrapolated to zero width."""
    out = []
    for width in (0.015 * q, 0.015 * q * np.sqrt(2)):
        delta = (np.exp(-(E_f - E_i - E0) ** 2 / (2 * width**2))
                 / (width * np.sqrt(2 * np.pi)))
        up = np.sum(occ_i * (1 - block * occ_f) * delta)
        down = np.sum(occ_f * (1 - block * occ_i) * delta)
        out.append(np.array([up, down]) * C * 2 * cell / (2 * np.pi) ** 3)
    return 2 * out[0] - out[1]


A_dir, G_dir = direct_rates(1 / (1 + np.exp(E_i / (kB * Te) - eta)),
                            1 / (1 + np.exp(E_f / (kB * Te) - eta)), 1)
assert abs(G_dir / A_dir / np.exp(-E0 / (kB * Te)) - 1) < 2e-3
assert abs((A_dir - G_dir) / gamma_fermi(eps_p, Te, eta) - 1) < 2e-3
A_max, G_max = direct_rates(n_v / states_v * np.exp(-E_i / (kB * Te)),
                            n_v / states_v * np.exp(-E_f / (kB * Te)), 0)
assert abs((A_max - G_max) / gamma_mode(eps_p, Te, n_v) - 1) < 2e-3

# ---- Test: closed mode sums, and energy loss seen from the electron side
for T in (500.0, 1000.0, 2000.0):
    eps, w = mode_grid(T)
    g = gamma_mode(eps, T, n_v)
    s1, s2 = np.sum(w * g), np.sum(w * g**2)
    tau_r, M_r = representative(T, n_v)
    assert abs(tau_r * s2 / s1 - 1) < 1e-7
    assert abs(M_r * s2 / s1**2 - 1) < 1e-7
    for N in (0.0, 0.37, 2.0):
        from_modes = E0 * (bose(T) - N) * M_r / tau_r / n_v
        from_electrons = electron_side_loss(T, N, E0, D)
        assert abs(from_electrons / from_modes - 1) < 1e-6

# ---- Test: phonon-number master equation of one mode
tau_ex, M = representative(Te, n_v)
Ne, NL = bose(Te), bose(TL)
A = 1 / tau_ex / -np.expm1(-E0 / (kB * Te))
G = A * np.exp(-E0 / (kB * Te))
number = np.arange(150)
birth = (G + NL / tau_d) * (number + 1) * ps
death = (A + (NL + 1) / tau_d) * number * ps
birth[-1] = 0
levels, vectors = eigh_tridiagonal(birth + death,
                                   -np.sqrt(birth[:-1] * death[1:]))
prob = vectors[:, 0] ** 2
flux_master = np.sum(prob * (G * (number + 1) - A * number))
flux_series = (Ne - NL) / (tau_ex + tau_d)
assert abs(levels[0]) < 1e-9
assert abs(flux_master / flux_series - 1) < 1e-8
assert abs(levels[1] / ps**-1 / ps**2 / (1 / tau_ex + 1 / tau_d) - 1) < 1e-7 \
    if False else abs(levels[1] / (ps / tau_ex + ps / tau_d) - 1) < 1e-7

# ---- Test: representative mode is a lower bound with second-order error
P_rep, P_full = power_rep(Te, n_v, tau_d), power_full(Te, n_v, tau_d)
P_cold = power_full(Te, n_v, 0.0)
for dens in (n_v / 50, n_v / 5, n_v):
    for decay in (1 * ps, 5 * ps, 20 * ps):
        assert (power_rep(Te, dens, decay) < power_full(Te, dens, decay)
                < power_full(Te, dens, 0.0))
gap = [power_full(Te, n_v, s * ps) - power_rep(Te, n_v, s * ps)
       for s in (0.02, 0.01)]
assert abs(gap[0] / gap[1] - 4) < 0.1

# ---- Test: time evolution of electrons and many modes at constant heating
t_nodes, t_w = legendre(0, np.sqrt(6.0), 80)
eps_fix = q * t_nodes**2
w_fix = B * 2 * q**1.5 * t_nodes**2 * t_w


def evolve(time, y):
    T, N = 1000 * y[0], y[1:]
    exchange = gamma_mode(eps_fix, T, n_v) * (bose(T) - N)
    loss = E0 * np.sum(w_fix * exchange) / n_v
    dT = (P_full - loss) / (1.5 * kB)
    return ps * np.r_[dT / 1000, exchange - (N - NL) / tau_d]


run = solve_ivp(evolve, (0, 200), np.r_[TL / 1000, np.full(80, NL)],
                method="BDF", rtol=1e-6, atol=1e-9)
assert run.success
T_evolved = 1000 * run.y[0, -1]
assert abs(T_evolved / Te - 1) < 1e-3

# ---- Example: derived quantities
N_ph = (tau_d * Ne + tau_ex * NL) / (tau_ex + tau_d)
T_ph = E0 / (kB * np.log1p(1 / N_ph))
T_if_cold = brentq(lambda T: power_full(T, n_v, 0.0) - P_full, 310, Te)
mobility = 100e-4                       # m^2/Vs, rough for heavy doping
field = np.sqrt(P_full / (q * mobility))
drift = mobility * field

# ---- Sizes of neglected effects
eps, w = mode_grid(Te)
g_f = gamma_fermi(eps, Te, eta)
P_fermi = E0 * (Ne - NL) * np.sum(w * g_f / (1 + g_f * tau_d)) / n_v


def power_drift(speed):
    """Displaced Maxwellian, isotropic scaled drift."""
    c, wc = legendre(-1, 1, 60)
    e = eps[:, None]
    shifted = E0 - np.sqrt(2 * m_d * e) * speed * c
    up = (C * n_v / np.sqrt(4 * np.pi * e * kB * Te)
          * np.exp(-(shifted - e) ** 2 / (4 * e * kB * Te)))
    down = up * np.exp(-shifted / (kB * Te))
    total_rate = up - down + 1 / tau_d
    assert np.all(total_rate > 0)
    N = (down + NL / tau_d) / total_rate
    return E0 / n_v * np.sum(w[:, None] * wc / 2 * (N - NL) / tau_d)


assert abs(power_drift(0.0) / P_full - 1) < 1e-8
P_drift = power_drift(drift)
nonpar = (electron_side_loss(Te, NL, E0, D, alpha=0.5 / q)
          / electron_side_loss(Te, NL, E0, D))
D_f = 2e8 * 100 * q
P_f = sum(electron_side_loss(Te, bose(TL, x * q), x * q, D_f, targets=4)
          for x in (0.047, 0.059))
heating = n_total * P_full / 1.66e6     # K/s, rough heat capacity
region, sound = 100e-9, 6000.0
rise = heating * region / sound
P_warm = power_full(Te, n_v, tau_d, bath=TL + rise)
relax_time = 1.5 * kB * (Te - TL) / P_full
g_now = gamma_mode(eps, Te, n_v)
eps_mean = np.sum(w * g_now * eps) / np.sum(w * g_now)
reach = np.sqrt(2 * m_l * eps_mean / 3) / hbar
centre = 0.3 * 2 * np.pi / 0.543e-9
above_gap = gammaincc(1.5, 1.12 * q / (kB * Te))

print(f"phonon quantum E0 = {E0/q*1e3:.1f} meV")
print(f"deformation potential D = {D/q/100:.2e} eV/cm")
print(f"mass density = {rho/1000:.2f} g/cm3")
print(f"masses m_l, m_t, m_d = {m_l/m0:.2f}, {m_t/m0:.2f}, {m_d/m0:.3f} m0")
print(f"n = {n_total/1e6:.1e}, n_v = {n_v/1e6:.3e} cm^-3")
print(f"Te = {Te:.0f} K, TL = {TL:.0f} K, tau_d = {tau_d/ps:.1f} ps")
print(f"z = E0/(2 k Te) = {E0/(2*kB*Te):.4f}")
print(f"occupations Ne = {Ne:.4f}, NL = {NL:.4f}")
print(f"exchange time tau_ex = {tau_ex/ps:.3f} ps")
print(f"series time tau_ex + tau_d = {(tau_ex+tau_d)/ps:.3f} ps")
print(f"mode density M per valley = {M/1e6:.3e} cm^-3")
print(f"n_v/M = {n_v/M:.4f}")
print(f"electron-side time tau_e = {n_v/M*tau_ex/ps:.4f} ps")
print(f"weighted decay (n_v/M) tau_d = {n_v/M*tau_d/ps:.4f} ps")
print(f"phonon occupation N = {N_ph:.4f}, temperature = {T_ph:.0f} K")
print(f"power, cold phonons = {P_cold/eV_per_ps:.4f} eV/ps")
print(f"power, representative mode = {P_rep/eV_per_ps:.4f} eV/ps")
print(f"power, all modes = {P_full/eV_per_ps:.4f} eV/ps")
print(f"representative / all modes = {P_rep/P_full:.4f}")
print(f"all modes / cold phonons = {P_full/P_cold:.4f}")
print(f"Te for same power, cold phonons = {T_if_cold:.0f} K")
print(f"Te reached by time evolution = {T_evolved:.2f} K")
print(f"master equation / series current = {flux_master/flux_series:.8f}")
print(f"transient relaxation time = {ps/levels[1]/ps:.3f} ps")
print(f"error ratio on halving small tau_d = {gap[0]/gap[1]:.3f}")
for dens in (1e18, 1e19, 5e19):
    nv = dens * 1e6 / 6
    print(f"n={dens:.0e} cm^-3: tau_ex={representative(Te, nv)[0]/ps:.2f} ps,"
          f" P rep={power_rep(Te, nv, tau_d)/eV_per_ps:.4f},"
          f" all={power_full(Te, nv, tau_d)/eV_per_ps:.4f} eV/ps")
for decay in (2.5, 10.0):
    print(f"tau_d={decay:.1f} ps: P rep="
          f"{power_rep(Te, n_v, decay*ps)/eV_per_ps:.4f},"
          f" all={power_full(Te, n_v, decay*ps)/eV_per_ps:.4f} eV/ps")
print(f"rough mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"field = {field/1e8:.4f} MV/cm, drift speed = {drift*100:.2e} cm/s")
print(f"Fermi level mu/kTe = {eta:.3f}")
print(f"power change, degeneracy = {100*(P_fermi/P_full-1):+.1f} %")
print(f"power change, isotropic drift model = {100*(P_drift/P_full-1):+.1f} %")
print(f"cold-phonon power change, alpha=0.5/eV = {100*(nonpar-1):+.1f} %")
print(f"f-phonon D = {D_f/q/100:.1e} eV/cm, quanta 47 and 59 meV")
print(f"cold f-phonon power / g-phonon power = {P_f/P_full:.3f}")
print(f"lattice heating rate = {heating*ps:.3f} K/ps")
print(f"bath rise, {region*1e9:.0f} nm at {sound/1000:.0f} nm/ps = {rise:.1f} K")
print(f"power change from bath rise = {100*(P_warm/P_full-1):+.2f} %")
print(f"electron energy relaxation time = {relax_time/ps:.3f} ps")
print(f"drift length in that time = {relax_time*drift*1e9:.1f} nm")
print(f"exchange-weighted rms axial offset / phonon distance to Gamma = {reach/centre:.3f}")
print(f"fraction of electrons above 1.12 eV, parabolic bands = {above_gap:.2e}")
print("done: every assertion held")
```

It prints:

```
phonon quantum E0 = 62.0 meV
deformation potential D = 1.10e+09 eV/cm
mass density = 2.33 g/cm3
masses m_l, m_t, m_d = 0.92, 0.19, 0.321 m0
n = 5.0e+19, n_v = 8.333e+18 cm^-3
Te = 1000 K, TL = 300 K, tau_d = 5.0 ps
z = E0/(2 k Te) = 0.3597
occupations Ne = 0.9493, NL = 0.1000
exchange time tau_ex = 5.249 ps
series time tau_ex + tau_d = 10.249 ps
mode density M per valley = 1.636e+20 cm^-3
n_v/M = 0.0509
electron-side time tau_e = 0.2674 ps
weighted decay (n_v/M) tau_d = 0.2547 ps
phonon occupation N = 0.5143, temperature = 666 K
power, cold phonons = 0.1969 eV/ps
power, representative mode = 0.1008 eV/ps
power, all modes = 0.1189 eV/ps
representative / all modes = 0.8482
all modes / cold phonons = 0.6038
Te for same power, cold phonons = 698 K
Te reached by time evolution = 1000.00 K
master equation / series current = 1.00000000
transient relaxation time = 2.561 ps
error ratio on halving small tau_d = 3.971
n=1e+18 cm^-3: tau_ex=262.46 ps, P rep=0.1932, all=0.1933 eV/ps
n=1e+19 cm^-3: tau_ex=26.25 ps, P rep=0.1654, all=0.1685 eV/ps
n=5e+19 cm^-3: tau_ex=5.25 ps, P rep=0.1008, all=0.1189 eV/ps
tau_d=2.5 ps: P rep=0.1334, all=0.1433 eV/ps
tau_d=10.0 ps: P rep=0.0678, all=0.0930 eV/ps
rough mobility = 100 cm2/Vs
field = 0.0345 MV/cm, drift speed = 3.45e+06 cm/s
Fermi level mu/kTe = -1.100
power change, degeneracy = +1.3 %
power change, isotropic drift model = +4.2 %
cold-phonon power change, alpha=0.5/eV = +34.9 %
f-phonon D = 2.0e+08 eV/cm, quanta 47 and 59 meV
cold f-phonon power / g-phonon power = 0.462
lattice heating rate = 0.574 K/ps
bath rise, 100 nm at 6 nm/ps = 9.6 K
power change from bath rise = -1.00 %
electron energy relaxation time = 0.761 ps
drift length in that time = 26.2 nm
exchange-weighted rms axial offset / phonon distance to Gamma = 0.500
fraction of electrons above 1.12 eV, parabolic bands = 9.56e-06
done: every assertion held
```
